# Pyrometer error from a wrong emissivity at 1300 K: a numerical check

```python
"""Temperature error of a narrow-band pyrometer with a wrong emissivity.

Result under test, in atomic units and in the Wien limit:
    theta_read = theta / (1 + (theta/omega) * log(1 + eta))
    first-order error = -(theta**2 / omega) * eta
theta: true thermal energy k_B*T; omega: photon energy;
eta: set emissivity / true emissivity - 1.
The independent road solves the full Planck equation for the reading.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

pc = const.physical_constants
HARTREE_EV = pc["Hartree energy in eV"][0]
HARTREE_J = pc["Hartree energy"][0]
BOHR_M = pc["Bohr radius"][0]
TIME_S = pc["atomic unit of time"][0]
KELVIN = HARTREE_J / const.k  # kelvin per hartree of thermal energy
C_AU = 1.0 / const.fine_structure

temperature = 1300.0      # K
wavelength_angstrom = 9500.0
emissivity_true = 0.70
wavelength = wavelength_angstrom * 1e-10 / BOHR_M
omega = 2 * np.pi * C_AU / wavelength
theta = temperature / KELVIN
x = omega / theta


def planck(frequency, thermal):
    """Radiance per unit angular frequency, atomic units."""
    return (frequency**3 / (4 * np.pi**3 * C_AU**2)
            / np.expm1(frequency / thermal))


def planck_error(set_value, true_value, radiance):
    """Reading minus true thermal energy from the full radiance."""
    signal = true_value * radiance(theta)
    reading = brentq(
        lambda t: np.log(set_value * radiance(t) / signal),
        0.8 * theta, 1.2 * theta, xtol=1e-18, rtol=1e-14)
    return reading - theta


def wien_error(eta):
    return theta / (1 + np.log1p(eta) / x) - theta


def mono(thermal):
    return planck(omega, thermal)


# Total emission from Planck's law against the Stefan-Boltzmann constant.
integral = quad(lambda y: planck(y * theta, theta) * theta,
                1e-8, 60, epsabs=0, epsrel=1e-10)[0]
flux_si = np.pi * integral * HARTREE_J / (TIME_S * BOHR_M**2)
assert abs(flux_si / (const.sigma * temperature**4) - 1) < 1e-7

# Ratio of photon to thermal energy against the SI radiation constant.
c2 = pc["second radiation constant"][0]
x_si = c2 / (wavelength_angstrom * 1e-10 * temperature)
assert abs(x / x_si - 1) < 1e-7

# Fraction dropped from the Planck radiance in the Wien limit.
wien_radiance = omega**3 / (4 * np.pi**3 * C_AU**2) * np.exp(-x)
dropped = 1 - wien_radiance / mono(theta)
assert abs(dropped / np.exp(-x) - 1) < 1e-6

# Finite errors: closed Wien formula against the Planck root.
cases = {
    "set value 10% above true": 0.10,
    "set value 10% below true": -0.10,
    "true value 10% below set": 1 / 0.9 - 1,
    "true value 10% above set": 1 / 1.1 - 1,
}
numerical = {}
worst = 0.0
for name, eta in cases.items():
    full = planck_error(emissivity_true * (1 + eta),
                        emissivity_true, mono)
    numerical[name] = full
    difference = abs(wien_error(eta) / full - 1)
    worst = max(worst, difference)
    assert difference < 2e-5
    assert full * eta < 0
    assert 10.0 < abs(full) * KELVIN < 12.0


# Slope by central difference; the cubic remainder is below 1e-6.
def numerical_slope(radiance):
    h = 1e-3
    return (planck_error(1 + h, 1.0, radiance)
            - planck_error(1 - h, 1.0, radiance)) / (2 * h)


slope = numerical_slope(mono)
assert abs(slope / (-theta**2 / omega * (1 - np.exp(-x))) - 1) < 1e-6
first_order = theta**2 / omega * 0.10
assert abs(first_order * KELVIN - 11) < 0.5

# Even part of the finite errors; next term is of relative size eta**2.
even_part = 0.5 * (numerical["set value 10% above true"]
                   + numerical["set value 10% below true"])
second_order = theta * (1 / (2 * x) + 1 / x**2) * 0.10**2
assert abs(even_part / second_order - 1) < 0.01

# Doubling the wavelength; the Wien limit predicts a doubled error.
slope_long = numerical_slope(lambda t: planck(omega / 2, t))
wavelength_ratio = slope_long / slope
assert abs(wavelength_ratio - 2) < 0.01

# Finite band, integrated from the radiance per unit wavelength.
band_width_angstrom = 200.0
nodes, weights = np.polynomial.legendre.leggauss(20)
half_band = 0.5 * band_width_angstrom * 1e-10 / BOHR_M
band = wavelength + half_band * nodes


def band_radiance(thermal):
    density = (4 * np.pi * C_AU**2 / band**5
               / np.expm1(2 * np.pi * C_AU / (band * thermal)))
    return half_band * np.dot(weights, density)


band_error = planck_error(1.10, 1.0, band_radiance)
band_change = band_error / numerical["set value 10% above true"] - 1
assert abs(band_change) < 1e-3


def show_energy(label, value):
    print(f"{label}: {value * HARTREE_EV:.3e} eV"
          f" = {value * KELVIN:.2f} K")


print(f"Given temperature: {temperature:.0f} K")
print(f"Wavelength: {wavelength_angstrom:.0f} angstrom")
print(f"Photon energy: {omega * HARTREE_EV:.4f} eV")
print(f"Thermal energy: {theta * HARTREE_EV:.5f} eV")
print(f"Photon energy / thermal energy: {x:.3f} (no unit)")
print(f"Fraction dropped in Wien limit: {dropped:.2e} (no unit)")
print(f"True emissivity: {emissivity_true:.2f} (no unit)")
print(f"High emissivity setting: {1.1 * emissivity_true:.2f} (no unit)")
print(f"Low emissivity setting: {0.9 * emissivity_true:.2f} (no unit)")
print(f"ln(1.1): {np.log(1.1):.5f} (no unit)")
print(f"ln(0.9): {np.log(0.9):.5f} (no unit)")
show_energy("First-order error size for 10%", first_order)
print(f"First-order error / temperature: "
      f"{100 * first_order / theta:.3f} percent")
show_energy("Second-order term for 10%", second_order)
print("Finite reading errors, Wien formula:")
for name, eta in cases.items():
    show_energy("  " + name, wien_error(eta))
print("Finite reading errors, full Planck law:")
for name, value in numerical.items():
    show_energy("  " + name, value)
print(f"Largest relative Wien-Planck difference: {worst:.1e} (no unit)")
print(f"Error ratio for doubled wavelength, Planck: "
      f"{wavelength_ratio:.4f} (no unit)")
print(f"Test band width: {band_width_angstrom:.0f} angstrom")
print(f"Relative change of error from band width: "
      f"{band_change:.1e} (no unit)")
print("all assertions hold")
```

Output:

```
Given temperature: 1300 K
Wavelength: 9500 angstrom
Photon energy: 1.3051 eV
Thermal energy: 0.11203 eV
Photon energy / thermal energy: 11.650 (no unit)
Fraction dropped in Wien limit: 8.72e-06 (no unit)
True emissivity: 0.70 (no unit)
High emissivity setting: 0.77 (no unit)
Low emissivity setting: 0.63 (no unit)
ln(1.1): 0.09531 (no unit)
ln(0.9): -0.10536 (no unit)
First-order error size for 10%: 9.616e-04 eV = 11.16 K
First-order error / temperature: 0.858 percent
Second-order term for 10%: 5.633e-05 eV = 0.65 K
Finite reading errors, Wien formula:
  set value 10% above true: -9.091e-04 eV = -10.55 K
  set value 10% below true: 1.022e-03 eV = 11.86 K
  true value 10% below set: -1.004e-03 eV = -11.65 K
  true value 10% above set: 9.241e-04 eV = 10.72 K
Finite reading errors, full Planck law:
  set value 10% above true: -9.090e-04 eV = -10.55 K
  set value 10% below true: 1.022e-03 eV = 11.86 K
  true value 10% below set: -1.004e-03 eV = -11.65 K
  true value 10% above set: 9.240e-04 eV = 10.72 K
Largest relative Wien-Planck difference: 9.3e-06 (no unit)
Error ratio for doubled wavelength, Planck: 1.9941 (no unit)
Test band width: 200 angstrom
Relative change of error from band width: 2.1e-04 (no unit)
all assertions hold
```
